# Why ADC(2) gives conical intersections between excited states but not with S0: a program that tests the result

```python
# Result under test: the real symmetric ADC(2) matrix M(q) gives cones (codimension 2)
# between excited singlets, but S1/S0 degeneracy is the one condition omega_1(q)=0
# (codimension 1, omega_1 changes sign), since E_0=E_MP2 is smooth and uncoupled.
# Model (eV): 2 electrons, orbitals a,b,c; h_aa=-x,h_bb=x,h_cc=z,h_ab=y,h_bc=w,h_ac=v;
# (pp|pp)=U,(pp|qq)=J_pq,(pq|pq)=K.  q=(x,y,z,w).  G=(1/2)Hessian of gap^2; rank G is the
# codimension; for a cone G=g g^T+4 h h^T.  ISR = intermediate state representation.
import numpy as np
from scipy.linalg import expm, null_space
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import e as EV

def sector(nso, nel):
    low, Z, I2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ann = []
    for p in range(nso):
        m = np.eye(1)
        for r in range(nso):
            m = np.kron(m, Z if r < p else (low if r == p else I2))
        ann.append(m)
    idx = [k for k in range(2**nso) if bin(k).count('1') == nel]
    e = np.array([[(ann[p].T @ ann[r])[np.ix_(idx, idx)] for r in range(nso)] for p in range(nso)])
    ref = np.zeros(len(idx)); ref[idx.index(sum(2**(nso-1-p) for p in range(nel)))] = 1
    sp = sum(e[p, p+1] for p in range(0, nso, 2))
    sz = 0.5*sum(e[p, p]-e[p+1, p+1] for p in range(0, nso, 2))
    oc, vi = range(nel), range(nel, nso)
    sing = [e[a, i] for i in oc for a in vi]
    doub = [e[a, i] @ e[b, j] for i in oc for j in oc if i < j for a in vi for b in vi if a < b]
    return dict(E=e[0::2, 0::2]+e[1::2, 1::2], ref=ref, S2=sp.T@sp+sz@sz+sz, sing=sing, doub=doub)

def ham(E, h, g):
    one = np.einsum('pq,pqij->ij', h-0.5*np.einsum('prrq->pq', g), E)
    return one+0.5*np.einsum('pqij,pqjk->ik', E, np.einsum('pqrs,rsjk->pqjk', g, E))

def transform(g, C):
    for _ in range(4):
        g = np.tensordot(g, C, axes=(0, 0))
    return g

def rhf(h, g, nocc, C0=None):
    n = len(h); o, v = slice(0, nocc), slice(nocc, n); nv = n-nocc; C = np.eye(n)
    for _ in range(60):
        hm, gm = C.T@h@C, transform(g, C)
        f = hm+2*np.einsum('pqii->pq', gm[:, :, o, o])-np.einsum('piiq->pq', gm[:, o, o, :])
        ov = gm[o, v, o, v]
        hs = (np.einsum('ij,ab->iajb', np.eye(nocc), f[v, v])-np.einsum('ij,ab->iajb', f[o, o], np.eye(nv))
              + 4*ov-np.einsum('ibja->iajb', ov)-np.einsum('ijab->iajb', gm[o, o, v, v])).reshape(nocc*nv, -1)
        if abs(f[o, v]).max() < 1e-12:
            break
        k = -np.linalg.solve(hs, f[o, v].ravel()).reshape(nocc, nv)
        k *= min(1.0, 0.3/np.linalg.norm(k))
        K = np.zeros((n, n)); K[v, o] = k.T; K[o, v] = -k
        C = C@expm(K)
    assert abs(f[o, v]).max() < 1e-12
    eo, uo = np.linalg.eigh(f[o, o]); ev, uv = np.linalg.eigh(f[v, v])
    stab = np.linalg.eigvalsh(hs)[0]
    assert stab > 0 and ev[0] > eo[-1]
    ehf = np.trace(hm[o, o]+f[o, o])
    C = np.hstack([C[:, o]@uo, C[:, v]@uv])
    if C0 is not None:                      # continuous sign gauge
        d = np.diag(C0.T@C); assert abs(d).min() > 0.8; C = C*np.sign(d)
    return dict(C=C, eps=np.r_[eo, ev], h=C.T@h@C, g=transform(g, C), ehf=ehf, stab=stab, nocc=nocc)

def adc2(mf):
    n = 2*len(mf['eps']); sp = np.arange(n)//2; s = np.arange(n) % 2
    same = (s[:, None] == s).astype(float)
    ph = (mf['g'][np.ix_(sp, sp, sp, sp)]*same[:, :, None, None]*same[None, None]).transpose(0, 2, 1, 3)
    W = ph-ph.transpose(0, 1, 3, 2)
    no = 2*mf['nocc']; nv = n-no; o, v = slice(0, no), slice(no, n)
    eo, ev = mf['eps'][sp][o], mf['eps'][sp][v]; Io, Iv = np.eye(no), np.eye(nv)
    D = eo[:, None, None, None]+eo[None, :, None, None]-ev[None, None, :, None]-ev
    V = W[o, o, v, v]; t = V/D
    X = np.einsum('klac,klbc->ab', t, V); Y = np.einsum('ikcd,jkcd->ij', t, V)
    Z = np.einsum('ikac,jkbc->iajb', t, V)
    ss = (np.einsum('ij,ab->iajb', Io, np.diag(ev)-0.25*(X+X.T))
          - np.einsum('ij,ab->iajb', np.diag(eo)+0.25*(Y+Y.T), Iv)
          + np.einsum('ajib->iajb', W[v, o, o, v])+0.5*(Z+Z.transpose(2, 3, 0, 1))).reshape(no*nv, -1)
    ds = (np.einsum('ik,abcj->ijabkc', Io, W[v, v, v, o])-np.einsum('jk,abci->ijabkc', Io, W[v, v, v, o])
          + np.einsum('bc,kaij->ijabkc', Iv, W[o, v, o, o])-np.einsum('ac,kbij->ijabkc', Iv, W[o, v, o, o]))
    I, J = np.triu_indices(no, 1); A, B = np.triu_indices(nv, 1)
    ds = ds[I, J][:, A, B].reshape(-1, no*nv)
    return np.block([[ss, ds.T], [ds, np.diag(-D[I, J][:, A, B].ravel())]]), 0.25*np.sum(t*V)

def isr(sec, mf, lam):                      # M from its definition, exact lowest singlet
    H0 = np.einsum('p,ppij->ij', mf['eps'], sec['E'])
    H = H0+lam*(ham(sec['E'], mf['h'], mf['g'])-H0)
    psi = np.linalg.eigh(H+50*sec['S2'])[1][:, 0]; e0 = psi@H@psi
    done = psi[:, None]
    for ops in (sec['sing'], sec['doub']):
        P = np.array([op@psi for op in ops]).T
        P = P-done@(done.T@P)
        sv, u = np.linalg.eigh(P.T@P)
        done = np.hstack([done, P@(u/np.sqrt(sv))@u.T])
    U = done[:, 1:]
    return U.T@(H-e0*np.eye(len(H)))@U, e0

def taylor_error(sec, mf):
    r = 0.05; ts = np.cos(np.pi*(np.arange(11)+0.5)/11)
    dat = [isr(sec, mf, r*t) for t in ts]; d = len(dat[0][0]); ns = len(sec['sing'])
    c = np.polynomial.polynomial.polyfit(ts, np.array([np.r_[m.ravel(), e0] for m, e0 in dat]), 10)
    c = [c[k]/r**k for k in range(3)]; m = [ck[:-1].reshape(d, d) for ck in c]
    T = m[0]+m[1]; T[:ns, :ns] += m[2][:ns, :ns]; T[ns:, ns:] = m[0][ns:, ns:]
    M, e2 = adc2(mf)
    return max(abs(T-M).max(), abs(c[2][-1]-e2))

U0, K0, V0 = 10.0, 1.0, 0.3
Jm = np.array([[0, 6., 5.], [6., 0, 6.], [5., 6., 0]])
eri = np.zeros((3,)*4)
for p in range(3):
    for r in range(3):
        if p == r:
            eri[p, p, p, p] = U0
        else:
            eri[p, p, r, r] = Jm[p, r]; eri[p, r, p, r] = eri[p, r, r, p] = K0
hcore = lambda q, v=V0: np.array([[-q[0], q[1], v], [q[1], q[0], q[3]], [v, q[3], q[2]]])
sec = sector(6, 2)
Qf = null_space(sec['S2']); Es = np.einsum('ia,pqij,jb->pqab', Qf, sec['E'], Qf)
bas = np.array([op@sec['ref'] for op in sec['sing']+sec['doub']]).T
Qa = null_space(bas.T@sec['S2']@bas)
assert Qf.shape[1] == 6 and Qa.shape[1] == 5
fci = lambda q: np.linalg.eigvalsh(ham(Es, hcore(q), eri))
def madc(q, C0=None, v=V0):
    return Qa.T@adc2(rhf(hcore(q, v), eri, 1, C0))[0]@Qa
om = lambda q, v=V0: np.linalg.eigvalsh(madc(q, None, v))
unit = np.eye(4)

def hess(f, q, axes, h=1e-4):
    H = np.zeros((len(axes), len(axes))); f0 = f(q)
    for m, a in enumerate(axes):
        H[m, m] = (f(q+h*unit[a])-2*f0+f(q-h*unit[a]))/h**2
        for n, b in enumerate(axes[:m]):
            s, d = h*(unit[a]+unit[b]), h*(unit[a]-unit[b])
            H[m, n] = H[n, m] = (f(q+s)+f(q-s)-f(q+d)-f(q-d))/(4*h*h)
    return H

def find_cone(f, q, axes):                  # Newton on gap^2 in two coordinates
    q = np.array(q, float)
    for _ in range(25):
        gr = np.array([(f(q+1e-5*unit[a])-f(q-1e-5*unit[a]))/2e-5 for a in axes])
        st = -np.linalg.solve(hess(f, q, axes), gr)
        nrm = np.linalg.norm(st)
        q[axes] += st*min(1.0, 0.2/max(nrm, 1e-30))
        if nrm < 1e-10:
            break
    assert np.sqrt(f(q)) < 1e-7
    return q

def rank_test(name, f, q, mat, dmat, pair, rank):
    G = 0.5*hess(f, q, [0, 1, 2, 3]); u = np.linalg.eigh(mat)[1]
    if len(pair) == 2:
        a, b = u[:, pair[0]], u[:, pair[1]]
        g = np.array([b@d@b-a@d@a for d in dmat]); h = np.array([a@d@b for d in dmat])
    else:
        a = u[:, pair[0]]; g = np.array([a@d@a for d in dmat]); h = np.zeros(4)
    assert abs(G-np.outer(g, g)-4*np.outer(h, h)).max() < 1e-3
    ev = np.linalg.eigvalsh(G)[::-1]
    assert ev[rank-1] > 0.5 and abs(ev[rank:]).max() < 1e-3
    print(f"{name}: (x,y,z,w) = " + " ".join(f"{c:.5f}" for c in q) + " eV")
    print("  eig G = " + " ".join(f"{c:.4f}" for c in abs(ev)) + f" (dimensionless), rank {int((ev > 1e-3).sum())}")
    return G, g

def dadc(q):
    C0 = rhf(hcore(q), eri, 1)['C']
    return madc(q, C0), [(madc(q+1e-4*u, C0)-madc(q-1e-4*u, C0))/2e-4 for u in unit]

def transport(vs):
    out = [vs[0]]
    for x in vs[1:]:
        s = out[-1]@x; assert abs(s) > 0.9; out.append(x*np.sign(s))
    return np.array(out)

print(f"U = {U0} eV, J_ab = {Jm[0,1]}, J_ac = {Jm[0,2]}, J_bc = {Jm[1,2]}, K = {K0}, v = {V0} eV")
# ADC(2) formulas against the ISR definition
rng = np.random.default_rng(7); B = 0.4*rng.normal(size=(6, 4, 4)); B = 0.5*(B+B.transpose(0, 2, 1))
h4 = 0.3*rng.normal(size=(4, 4)); h4 = np.diag([-8., -6., 2., 4.])+0.5*(h4+h4.T)
err4 = taylor_error(sector(8, 4), rhf(h4, np.einsum('lpq,lrs->pqrs', B, B), 2))
err2 = taylor_error(sec, rhf(hcore([1.4, 0.1, 6.0, 0.3]), eri, 1))
assert err4 < 1e-7 and err2 < 1e-7
print(f"max |formula - ISR Taylor|: 4e/4o {err4:.1e} eV, model {err2:.1e} eV")
# hand case y=w=v=0
parts = lambda x, z: (2*x-3, 1/(2*(2*x+1)), 1/(2*(x+z-1)))
w_h = om([1.5, 0, 6.0, 0], 0.0)[0]; assert abs(w_h-sum(parts(1.5, 6.0))) < 1e-10
print("hand case x=1.5,z=6 eV: terms " + " ".join(f"{c:.5f}" for c in parts(1.5, 6.0)) + f", omega_1 = {w_h:.5f} eV")
xh = brentq(lambda x: sum(parts(x, 6.0)), 1.2, 1.6, xtol=1e-14)
assert abs(om([xh, 0, 6.0, 0], 0.0)[0]) < 1e-10
print(f"hand case zero at x = {xh:.5f} eV, terms " + " ".join(f"{c:.5f}" for c in parts(xh, 6.0)) + " eV")
# branching-space ranks
dH = [Es[1, 1]-Es[0, 0], Es[0, 1]+Es[1, 0], Es[2, 2], Es[1, 2]+Es[2, 1]]
f10 = lambda q: np.diff(fci(q))[0]**2
f21 = lambda q: np.diff(fci(q))[1]**2
a21 = lambda q: np.diff(om(q))[0]**2
a10 = lambda q: om(q)[0]**2
qF = find_cone(f10, [1.4, 0, 6.0, 0.3], [0, 1])
GF, _ = rank_test("FCI S1/S0", f10, qF, ham(Es, hcore(qF), eri), dH, (0, 1), 2)
qF2 = find_cone(f21, [2.5, 0.3, 3.5, 0], [2, 3])
rank_test("FCI S2/S1", f21, qF2, ham(Es, hcore(qF2), eri), dH, (1, 2), 2)
qA2 = find_cone(a21, [2.5, 0.3, 3.5, 0], [2, 3])
rank_test("ADC(2) S2/S1", a21, qA2, *dadc(qA2), (0, 1), 2)
print(f"  omega_1 = omega_2 = {om(qA2)[0]:.5f} eV; FCI S1-S0 at its cone {np.diff(fci(qF2))[0]:.5f} eV")
seam = lambda y: brentq(lambda x: om([x, y, 6.0, 0.3])[0], 1.2, 1.7, xtol=1e-14)
y1 = 0.05; qA = np.array([seam(y1), y1, 6.0, 0.3])
_, gA = rank_test("ADC(2) S1/S0", a10, qA, *dadc(qA), (0,), 1)
print("  grad omega_1 = " + " ".join(f"{c:.4f}" for c in gA) + " (dimensionless)")
mf = rhf(hcore(qA), eri, 1); e2 = adc2(mf)[1]
print(f"  E_HF = {mf['ehf']:.5f}, E2 = {e2:.5f}, E_MP2 = {mf['ehf']+e2:.5f} eV")
print("  orbital energies " + " ".join(f"{c:.4f}" for c in mf['eps']) + f" eV; lowest eig(A+B) = {mf['stab']:.4f} eV")
wm, wp = om(qA-0.02*unit[0])[0], om(qA+0.02*unit[0])[0]
assert wm < 0 < wp and abs((wp-wm)/0.04-gA[0]) < 1e-2
print(f"  omega_1 at x-0.02, x+0.02 eV: {wm:.5f}, {wp:.5f} eV; omega_2 at seam {om(qA)[1]:.4f} eV")
slope = (seam(y1+1e-4)-seam(y1-1e-4))/2e-4
assert abs(slope+gA[1]/gA[0]) < 1e-5
print(f"  seam slope dx/dy: traced {slope:.5f}, from gradient {-gA[1]/gA[0]:.5f}")
# seam line of ADC(2) where FCI has no degeneracy
cy = np.sqrt(GF[1, 1]-GF[0, 1]**2/GF[0, 0])
print(f"FCI cone: min gap over x = {cy:.4f}*|y-y0|; z = 6, w = 0.3 eV below")
for y in (-0.1, -0.05, 0.0, 0.05, 0.1):
    xs = seam(y)
    gm = np.sqrt(minimize_scalar(lambda x: f10([x, y, 6.0, 0.3]), bounds=(1.2, 1.7), method='bounded',
                                 options=dict(xatol=1e-9)).fun)
    assert abs(gm-cy*abs(y-qF[1])) < 0.1*gm+1e-3 and (gm > 0.05 or abs(y) < 0.06)
    print(f"  y = {y:+.2f}: ADC x* = {xs:.5f}, FCI gap there {np.sqrt(f10([xs, y, 6.0, 0.3])):.5f}, FCI min gap {gm:.5f} eV")
gap_end = np.sqrt(f10([xs, 0.1, 6.0, 0.3]))
# loops
ang = np.linspace(0, 2*np.pi, 73); C0 = rhf(hcore(qF), eri, 1)['C']; vF, vA, wA, gF = [], [], [], []
for t in ang:
    m = rhf(hcore(qF+0.1*(np.cos(t)*unit[0]+np.sin(t)*unit[1])), eri, 1, C0)
    ef, uf = np.linalg.eigh(ham(Es, m['h'], m['g'])); vF.append(uf[:, 0]); gF.append(ef[1]-ef[0])
    ea, ua = np.linalg.eigh(Qa.T@adc2(m)[0]@Qa); vA.append(ua[:, 0]); wA.append(ea[0])
vF, vA, wA = transport(vF), transport(vA), np.array(wA)
ovl = vF@(Qf.T@sec['ref']); ovl = ovl*np.sign(ovl[0])
nz_o, nz_w = int((ovl[1:]*ovl[:-1] < 0).sum()), int((wA[1:]*wA[:-1] < 0).sum())
assert vF[0]@vF[-1] < -0.999 and vA[0]@vA[-1] > 0.999 and nz_o % 2 == 1 and nz_w == 2 and min(gF) > 0.1
print(f"loop r = 0.1 eV in (x,y) about FCI S1/S0: sign FCI S0 {vF[0]@vF[-1]:+.3f}, ADC S1 {vA[0]@vA[-1]:+.3f}")
print(f"  <Phi0|Psi0> start {ovl[0]:+.4f}, end {ovl[-1]:+.4f}, zeros {nz_o}; zeros of omega_1 {nz_w}")
print(f"  omega_1 from {wA.min():.5f} to {wA.max():.5f} eV; smallest FCI gap {min(gF):.5f} eV")
C0 = rhf(hcore(qA2), eri, 1)['C']
v2 = transport([np.linalg.eigh(madc(qA2+0.05*(np.cos(t)*unit[2]+np.sin(t)*unit[3]), C0))[1][:, 0] for t in ang])
assert v2[0]@v2[-1] < -0.999
print(f"loop r = 0.05 eV in (z,w) about ADC S2/S1: sign ADC S1 {v2[0]@v2[-1]:+.3f}")
# exact ISR: uncoupled ground state, yet exact positive gaps
for dx in (-0.03, 0.03):
    q = qF+dx*unit[0]+0.03*unit[1]
    wx = np.linalg.eigvalsh(Qa.T@isr(sec, rhf(hcore(q), eri, 1), 1.0)[0]@Qa); ef = fci(q)
    assert abs(wx-(ef[1:]-ef[0])).max() < 1e-9 and wx[0] > 0 and om(q)[0]*dx > 0
    print(f"cone + ({dx:+.2f},+0.03) eV: exact ISR {wx[0]:.5f}, FCI {ef[1]-ef[0]:.5f}, ADC(2) {om(q)[0]:.5f} eV")
print(f"main: lowest omega_1 on loop {wA.min():.5f} eV = {wA.min()*EV:.4e} J")
print(f"main: FCI gap on ADC seam at y = 0.1 eV {gap_end:.5f} eV = {gap_end*EV:.4e} J")
print("ALL CHECKS PASSED")
```

It prints:

```
U = 10.0 eV, J_ab = 6.0, J_ac = 5.0, J_bc = 6.0, K = 1.0, v = 0.3 eV
max |formula - ISR Taylor|: 4e/4o 2.3e-10 eV, model 9.3e-11 eV
hand case x=1.5,z=6 eV: terms 0.00000 0.12500 0.07692, omega_1 = 0.20192 eV
hand case zero at x = 1.39494 eV, terms -0.21012 0.13193 0.07819 eV
FCI S1/S0: (x,y,z,w) = 1.38667 0.02472 6.00000 0.30000 eV
  eig G = 5.3899 3.5370 0.0000 0.0000 (dimensionless), rank 2
FCI S2/S1: (x,y,z,w) = 2.50000 0.30000 3.49170 -0.05183 eV
  eig G = 3.9308 2.0275 0.0000 0.0000 (dimensionless), rank 2
ADC(2) S2/S1: (x,y,z,w) = 2.50000 0.30000 3.51416 -0.04860 eV
  eig G = 3.9293 2.0331 0.0000 0.0000 (dimensionless), rank 2
  omega_1 = omega_2 = 2.34734 eV; FCI S1-S0 at its cone 2.32591 eV
ADC(2) S1/S0: (x,y,z,w) = 1.38701 0.05000 6.00000 0.30000 eV
  eig G = 3.8028 0.0000 0.0000 0.0000 (dimensionless), rank 1
  grad omega_1 = 1.8709 0.5136 -0.0125 -0.1965 (dimensionless)
  E_HF = 7.18304, E2 = -0.21450, E_MP2 = 6.96854 eV
  orbital energies 8.5762 12.3567 15.0699 eV; lowest eig(A+B) = 0.7987 eV
  omega_1 at x-0.02, x+0.02 eV: -0.03736, 0.03747 eV; omega_2 at seam 3.6904 eV
  seam slope dx/dy: traced -0.27454, from gradient -0.27454
FCI cone: min gap over x = 2.3137*|y-y0|; z = 6, w = 0.3 eV below
  y = -0.10: ADC x* = 1.29714, FCI gap there 0.33356, FCI min gap 0.28856 eV
  y = -0.05: ADC x* = 1.36141, FCI gap there 0.17925, FCI min gap 0.17289 eV
  y = +0.00: ADC x* = 1.38776, FCI gap there 0.05723, FCI min gap 0.05719 eV
  y = +0.05: ADC x* = 1.38701, FCI gap there 0.05850, FCI min gap 0.05849 eV
  y = +0.10: ADC x* = 1.35887, FCI gap there 0.18178, FCI min gap 0.17413 eV
loop r = 0.1 eV in (x,y) about FCI S1/S0: sign FCI S0 -1.000, ADC S1 +1.000
  <Phi0|Psi0> start +0.9868, end -0.9868, zeros 1; zeros of omega_1 2
  omega_1 from -0.19718 to 0.18298 eV; smallest FCI gap 0.18670 eV
loop r = 0.05 eV in (z,w) about ADC S2/S1: sign ADC S1 -1.000
cone + (-0.03,+0.03) eV: exact ISR 0.08931, FCI 0.08931, ADC(2) -0.05362 eV
cone + (+0.03,+0.03) eV: exact ISR 0.08933, FCI 0.08933, ADC(2) 0.05793 eV
main: lowest omega_1 on loop -0.19718 eV = -3.1591e-20 J
main: FCI gap on ADC seam at y = 0.1 eV 0.18178 eV = 2.9125e-20 J
ALL CHECKS PASSED
```
